\section{What a wrong scale does}

In vacuum the contact coupling of muonium is about 4.5 GHz. If one looks for a neutral muonium centre in a semiconductor with that scale in mind, a shallow centre is missed: its electron is spread over so many cells that the coupling falls below 1 MHz, and, in a field where the muon's own Zeeman frequency far exceeds the coupling, its lines lie close to the line of a bare muon. The opposite mistake is to know that observed shallow couplings are a few hundred kilohertz, roughly $10^{-4}$ of vacuum, and to credit this size to mass and dielectric screening alone without checking the numbers. For host parameters like those of ZnO or CdS, that scaling gives tens of kilohertz to somewhat over 200 kHz: it stays below $10^{-4}$ of vacuum and exceeds 200 kHz only near the most favourable corner of the parameter range. Where $m$ and $\varepsilon$ are well known and the scaling falls clearly short of a measured coupling, the difference carries information about the electron density near the muon.

The leading estimate is
\begin{equation}
A\simeq A_{\rm vac}\left(\frac{m}{\varepsilon}\right)^3 ,
\label{eq:scaling}
\end{equation}
where $m$ is the conduction-band mass divided by the free-electron mass $m_e$, and $\varepsilon$ is the static relative permittivity. The coupling $A$ is a frequency, defined by $H/h=A\,\mathbf S\cdot\mathbf I$ with dimensionless spins $S=I=\tfrac12$.

\section{From spin density to coupling}

Let the electron spin density be spherical about the muon. Its magnetisation is $\mathbf M=M(r)\mathbf n$, with $\mathbf n$ a fixed unit vector. The bound current is
\begin{equation}
\mathbf J=\nabla\times(M\mathbf n)=M'(r)\,\hat{\mathbf r}\times\mathbf n .
\end{equation}
The vector from a current element at $\mathbf r$ to the muon at the origin is $-\mathbf r$, so the Biot--Savart law gives
\begin{align}
\mathbf B(0)&=\frac{\mu_0}{4\pi}\int\frac{\mathbf J\times(-\hat{\mathbf r})}{r^2}\,d^3r\nonumber\\
&=-\frac{\mu_0}{4\pi}\int\frac{M'(r)}{r^2}\left[\mathbf n-\hat{\mathbf r}(\hat{\mathbf r}\cdot\mathbf n)\right]d^3r .
\end{align}
The angular average of $\hat{\mathbf r}(\hat{\mathbf r}\cdot\mathbf n)$ is $\mathbf n/3$. The bracket therefore integrates over angles to $4\pi(2/3)\mathbf n$, and the factor $r^2$ in $d^3r$ cancels the denominator:
\begin{equation}
\mathbf B(0)=-\frac{2\mu_0}{3}\mathbf n\int_0^\infty M'(r)\,dr
=\frac{2\mu_0}{3}M(0)\mathbf n ,
\end{equation}
because $M$ vanishes at infinity.

The electron moment is opposite to its spin, so $\mathbf M(0)=-g_e\mu_B\mathbf S|\Psi(0)|^2$ with $g_e>0$. The positive muon has moment $2\mu_\mu\mathbf I$, where $\mu_\mu>0$ is the magnitude of its magnetic moment. The energy $-2\mu_\mu\mathbf I\cdot\mathbf B(0)$ contains two minus signs, which cancel, and
\begin{equation}
A=\frac{4\mu_0}{3h}\,g_e\mu_B\mu_\mu\,|\Psi(0)|^2 .
\label{eq:contact}
\end{equation}

The Bohr magneton here contains the free-electron mass. The field at the muon comes from the local spin moment, taken as that of a free electron, which assumes weak spin--orbit mixing. The band mass enters through $|\Psi(0)|^2$. If it were also put into $\mu_B$, the estimate would wrongly vary as $m^2$ instead of $m^3$.

\section{The leading density}

From here on, lengths are in bohr radii $a_0$ and energies in hartree. Assume one isotropic, parabolic band minimum, a muon at a fixed position, and an orbit much larger than a unit cell. The envelope $F$ then obeys
\begin{equation}
\left[-\frac{1}{2m}\nabla^2-\frac{1}{\varepsilon r}\right]F=EF .
\label{eq:envelope}
\end{equation}
Put $r=a^*\rho$ with $a^*=\varepsilon/m$. The kinetic prefactor becomes $1/(2ma^{*2})=m/(2\varepsilon^2)$ and the potential prefactor becomes $1/(\varepsilon a^*)=m/\varepsilon^2$. Hence
\begin{equation}
\frac{m}{\varepsilon^2}\left[-\frac12\nabla_\rho^2-\frac1\rho\right]F=EF .
\end{equation}
For $F\propto e^{-\rho}$ we have $\nabla_\rho^2e^{-\rho}=(1-2/\rho)e^{-\rho}$, so the bracket acting on it gives $-\tfrac12e^{-\rho}$. This nodeless solution is the ground state, with binding energy $m/(2\varepsilon^2)$. Its normalisation integral is
\begin{equation}
4\pi a^{*3}\int_0^\infty\rho^2e^{-2\rho}\,d\rho=\pi a^{*3},
\end{equation}
and therefore
\begin{equation}
|F(0)|^2=\frac{1}{\pi a^{*3}}=\frac1\pi\left(\frac m\varepsilon\right)^3 .
\label{eq:density}
\end{equation}
The cube is the inverse volume of the orbit.

In vacuum $\varepsilon=1$, but the muon recoils. The mass in the relative motion is $1/(1+\kappa)$ with $\kappa=m_e/m_\mu$, so the vacuum density is $1/[\pi(1+\kappa)^3]$. Dividing \eqref{eq:density} by it gives, for $\Psi(0)=F(0)$,
\begin{equation}
\frac{A}{A_{\rm vac}}=(1+\kappa)^3\left(\frac m\varepsilon\right)^3 .
\label{eq:recoil}
\end{equation}
The recoil factor is 1.0146. It is a fixed prefactor and does not tend to one as the orbit grows, but at 1.5 percent it is far smaller than the uncertainty of the model.

Taking the logarithm of \eqref{eq:scaling} and differentiating gives
\begin{equation}
\frac{\delta A}{A}=3\left(\frac{\delta m}{m}-\frac{\delta\varepsilon}{\varepsilon}\right)
\end{equation}
for small changes. A finite increase of $m$ by 10 percent multiplies $A$ by $1.1^3=1.33$.

\section{The density within a unit cell}

The electron wave function is approximately $\Psi(\mathbf r)=F(\mathbf r)u(\mathbf r)$, where $u$ is the lattice-periodic function at the band minimum and the cell average of $|u|^2$ is one. Because $F$ hardly changes across a cell, $|u|^2$ can be replaced by its average in the normalisation integral, which leaves $\int|F|^2d^3r=1$. No such averaging occurs at the muon:
\begin{equation}
|\Psi(0)|^2=\eta\,|F(0)|^2,\qquad \eta=|u(0)|^2 .
\end{equation}
The density need not be spherical about the muon; \eqref{eq:contact} then gives the isotropic part of the coupling. The factor $\eta$ depends on the site and does not approach one when the orbit becomes large. Equation \eqref{eq:scaling} sets it to one for want of better knowledge.

A one-dimensional crystal with a broad impurity well shows that the factor can act either way. With the well centred on a minimum of the lattice potential, $\eta=1.826$, and the full solution has 1.83 times the envelope density. On a maximum, both numbers are 0.38. These values support the product rule in that model; they are not estimates of $\eta$ for a real host.

The muon's own potential at atomic distances also reshapes the density. Equation \eqref{eq:envelope} does not describe that region, so this change needs an electronic-structure calculation that includes the muon.

\section{Sensitivity to extra attraction near the muon}

The static permittivity includes the displacement of the ions. Ions around a muon at rest screen its charge statically at distances beyond a cell; only the polarisation made by the moving electron itself can lag behind. The following potential does not describe that lag. It is a test potential, which shows how sensitive the density at the muon is to extra attraction nearby:
\begin{equation}
V(r)=-\frac1r\left[\frac1\varepsilon+\Delta e^{-r/\ell}\right],\qquad
\Delta=\frac1{\varepsilon_\infty}-\frac1\varepsilon ,
\label{eq:potential}
\end{equation}
where $\varepsilon_\infty<\varepsilon$ is the electronic permittivity and $\ell$ is the range of the extra attraction. The limit of interest is $\ell/a^*\to0$ at fixed $\varepsilon/\varepsilon_\infty$.

For a spherical state, the envelope equation multiplied by $-2mr^2$ reads
\begin{equation}
(r^2F')'=2mr^2(V-E)F .
\end{equation}
Consider $r\ll a^*$. To first order, $F$ on the right may be replaced by $F(0)$. The energy term changes $F$ by a relative amount of order $(r/a^*)^2$ and is dropped. Then
\begin{equation}
(r^2F')'=-2mF(0)\left[\frac r\varepsilon+\Delta r e^{-r/\ell}\right].
\end{equation}
One integration from zero, where $r^2F'=0$, gives
\begin{equation}
r^2F'=-F(0)\left[\frac{r^2}{a^*}+2m\Delta\ell^2g(r/\ell)\right],
\end{equation}
with $g(x)=1-(1+x)e^{-x}$. The second integration needs
\begin{equation}
\int_0^X\frac{g(x)}{x^2}\,dx=-\frac{g(X)}X+\int_0^Xe^{-x}\,dx
\longrightarrow1-\frac1X\quad(X\gg1).
\end{equation}
This is integration by parts with $g'(x)=xe^{-x}$; the lower boundary term vanishes because $g\simeq x^2/2$ at small $x$. For $\ell\ll r\ll a^*$ the result is
\begin{equation}
F(r)\simeq F(0)\left[1-\frac r{a^*}-2m\Delta\ell+\frac{2m\Delta\ell^2}{r}\right].
\label{eq:inner}
\end{equation}

Further out the potential is the static Coulomb potential. There the solution is the unperturbed state $C(1-r/a^*+\cdots)$ with $C^2=1/(\pi a^{*3})$. The last term of \eqref{eq:inner} is of relative order $(\ell/a^*)^2$ at $r\sim a^*$, and the inner volume holds a fraction of order $(\ell/a^*)^3$ of the norm. Neither changes $C$ at first order. Matching the constant terms gives $C=F(0)(1-2m\Delta\ell)$, so
\begin{equation}
|F(0)|^2\simeq\frac{1+4m\Delta\ell}{\pi a^{*3}} .
\end{equation}
Since $m=\varepsilon/a^*$ and $\varepsilon\Delta=\varepsilon/\varepsilon_\infty-1$, the coupling in the test potential, to first order in $\ell/a^*$, is
\begin{equation}
\frac{A}{A_{\rm vac}}\simeq(1+\kappa)^3\,\eta\left(\frac m\varepsilon\right)^3
\left[1+4\left(\frac{\varepsilon}{\varepsilon_\infty}-1\right)\frac{\ell}{a^*}\right].
\label{eq:corrected}
\end{equation}
The correction is positive because the extra attraction draws the electron inwards. It vanishes when $\varepsilon_\infty=\varepsilon$, as it must. In the opposite limit of the test potential, $\ell\gg a^*$, the attraction over the whole orbit is $1/(\varepsilon_\infty r)$, and the density tends to $(m/\varepsilon_\infty)^3/\pi$. The bracket in \eqref{eq:corrected} would instead grow without limit, so it cannot be used there.

\section{A numerical estimate}

Take a model host with the round values $m=0.25$, $\varepsilon=9$, $\varepsilon_\infty=5$ and $\ell=30\,a_0$, and set $\eta=1$. The orbit radius is $a^*=9/0.25=36\,a_0$, or 1.9 nm, and the binding energy with static screening is 42 meV. The density fraction is
\begin{equation}
\left(\frac{0.25}{9}\right)^3=(0.02778)^3=2.14\times10^{-5}.
\end{equation}
Equation \eqref{eq:contact} with the vacuum density gives $A_{\rm vac}=4464$ MHz. This value includes the magnetic moments and recoil, but not the further relativistic and radiative corrections of the bound state. Hence
\begin{equation}
A\simeq4464\ {\rm MHz}\times2.14\times10^{-5}\simeq96\ {\rm kHz},
\end{equation}
and the recoil factor raises this to 97 kHz.

For ZnO and CdS, rough parameter ranges are $m\approx0.2$--$0.3$ and $\varepsilon\approx8$--$10$. The low corner, $m=0.2$ and $\varepsilon=10$, gives a fraction of $8.0\times10^{-6}$ and 36 kHz. The high corner, $m=0.3$ and $\varepsilon=8$, gives $5.3\times10^{-5}$ and 235 kHz. Static scaling thus gives tens of kilohertz to somewhat over 200 kHz, and stays below $10^{-4}$ throughout this range.

A fraction of $10^{-4}$ corresponds to 446 kHz and requires $m/\varepsilon=0.046$. At $\varepsilon=9$ that would mean $m=0.42$. If $m=0.25$ is kept, the coupling must exceed the scaled value by a factor of
\begin{equation}
\frac{10^{-4}}{2.14\times10^{-5}}=4.7 .
\end{equation}

The test potential \eqref{eq:potential} shows how strongly extra attraction near the muon can act on the density. For the model host the bracket in \eqref{eq:corrected} is
\begin{equation}
1+4\left(\frac95-1\right)\frac{30}{36}=3.7 .
\end{equation}
The correction exceeds the leading term, so the expansion has left its range of validity. Solving the radial equation with \eqref{eq:potential} numerically, without expansion, gives a factor of 4.9 and $A=477$ kHz. This lies between the 97 kHz of full static screening and the 566 kHz of electronic screening alone. For the correction to stay below 10 percent in this host, \eqref{eq:corrected} requires $\ell/a^*<0.1/3.2\simeq0.03$, or $\ell$ of about one bohr radius. Even in an orbit that spans many cells, the density at the muon is thus sensitive to extra attraction close to it.

The closeness of 477 kHz to 446 kHz is no evidence that incomplete screening explains the observed couplings, since the test potential does not describe the response of the ions to a fixed muon and the electron. A variational estimate that couples the electron and a fixed muon to polar lattice modes gives a density factor below 2 for this host. The same potential also doubles the binding energy, from 42 to 84 meV, so a measured binding energy would constrain it. The test potential further omits the change of the electron's mass and energy by its coupling to the lattice. A measured $A$ alone cannot separate screening, the Bloch factor and the muon's own short-range potential.

\section{How the coupling appears in a spectrum}

In a field $B$ along $z$, let $\nu_e=g_e\mu_BB/h$ and $\nu_\mu=2\mu_\mu B/h$. The spin Hamiltonian is
\begin{equation}
\frac Hh=\nu_eS_z-\nu_\mu I_z+A\,\mathbf S\cdot\mathbf I .
\end{equation}
When $A\ll\nu_e$, the transverse part of the coupling is suppressed by the large electron splitting, and $AS_zI_z$ remains. The coefficient of $I_z$ is then $-\nu_\mu+AS_z$. For $\nu_\mu>A/2$, flipping the muon at fixed $S_z=\pm\tfrac12$ gives the frequencies
\begin{equation}
\nu_\pm=\nu_\mu\mp\frac A2 ,
\end{equation}
whose separation is $A$.

At 10 mT, $\nu_e=280$ MHz, so the condition $A\ll\nu_e$ is well met. The free-muon frequency is 1355.4 kHz. With the static-screening value $A=97.1$ kHz, the lines lie at $1355.4\mp48.5$ kHz, that is, at 1306.9 and 1403.9 kHz. Diagonalising the full four-level Hamiltonian gives the same positions to this accuracy. With the vacuum coupling in the same field, $A\gg\nu_e$ and this pair of lines would not exist.

The numerical check confirms the contact field, the static densities and the line separation by independent calculations. It solves the test potential \eqref{eq:potential} at one value of $\ell$, outside the small-$\ell$ regime, so the first-order coefficient in \eqref{eq:corrected} rests on the derivation given here.

\section*{Numerical output}
The program is published apart. In its output, ``partial screening'' denotes the test potential \eqref{eq:potential}, and ``screening length'' its range $\ell$:
\begin{verbatim}
contact field / (mu0 M(0)), quadrature: 0.666667
muon / electron mass ratio: 206.7683
recoil factor (1+me/mmu)^3: 1.01458
vacuum A, contact formula: 4464.20 MHz
vacuum density, radial solution: 0.313729 bohr^-3
vacuum density, formula: 0.313736 bohr^-3
model band mass m: 0.25 free-electron masses
model static permittivity eps: 9.0
m/eps: 0.027778
(m/eps)^3: 2.1433e-05
donor radius: 36.00 bohr
donor radius: 1.905 nm
binding energy, formula: 41.99 meV
binding energy, radial: 41.99 meV
donor density, formula: 6.8225e-06 bohr^-3
donor density, radial: 6.8224e-06 bohr^-3
donor A, scaled from vacuum: 95.68 kHz
donor A, fixed muon, radial: 97.08 kHz
corner m=0.20, eps=10: fraction 8.000e-06
  scaled A: 35.7 kHz
corner m=0.30, eps=8: fraction 5.273e-05
  scaled A: 235.4 kHz
A ratio for 10 percent larger m: 1.331
m/eps needed for fraction 1e-4: 0.04642
m needed at eps=9 for 1e-4: 0.418
A at fraction 1e-4: 446.4 kHz
enhancement needed in model host: 4.67
electronic permittivity eps_inf: 5.0
screening length: 30.0 bohr
A, partial screening: 477.2 kHz
A, electronic screening: 566.1 kHz
partial/static density: 4.916
partial-screening binding: 84.0 meV
1D potential minimum: Bloch eta 1.8257
  full/envelope density: 1.8319
1D potential maximum: Bloch eta 0.3803
  full/envelope density: 0.3784
magnetic field: 10.0 mT
electron Zeeman frequency: 280.25 MHz
free-muon frequency: 1355.39 kHz
lower muon line: 1306.86 kHz
upper muon line: 1403.93 kHz
line separation: 97.08 kHz
done: every assertion held
\end{verbatim}
